\section*{Flexural scattering and mobility in buckled monolayers: what diverges and why}

\section{The decision: a cutoff or a better matrix element}

A calculation of the phonon-limited mobility of a buckled monolayer such as silicene must settle what to do with the flexural (ZA) branch near zero wavevector. One may impose a long-wavelength cutoff, or first ask whether the interpolated electron--phonon matrix elements obey rotational invariance. The choice matters because three effects are easily merged into one: buckling permits one-phonon flexural coupling, a coupling linear in $q$ gives a divergent total scattering rate, and the mobility may be low. The first does not imply the second in a free sheet, and the second does not imply a vanishing mobility.

I use Hartree atomic units and write $T$ for Boltzmann's constant times temperature. The model is a free, inversion-symmetric buckled honeycomb with massless Dirac carriers, without spin--orbit coupling or a perpendicular field. Scattering stays within one valley, is nearly elastic, and is treated in the Born approximation.

\section{Contribution 1: vertical motion alone}

Let the sublattices A and B lie at heights $z=\pm\Delta/2$. The in-plane vectors from A to its neighbours are
\[
\boldsymbol\delta_1=b(0,1),\qquad
\boldsymbol\delta_{2,3}=b(\pm\sqrt3/2,-1/2),
\]
and the bond length is $d=\sqrt{b^2+\Delta^2}$. A relative vertical displacement changes $d$ at first order by a fraction $\Delta/d$ of itself. In a planar sheet this vanishes, as mirror symmetry requires.

With hopping energy $-t(d)$ and lattice constant $a=\sqrt3b$, take $\mathbf K=(4\pi/3a,0)$. The phases $e^{i\mathbf K\cdot\boldsymbol\delta_j}$ are $1,e^{2\pi i/3},e^{-2\pi i/3}$. They sum to zero, and for any in-plane vector $\mathbf G$,
\begin{equation}
\sum_j(\mathbf G\cdot\boldsymbol\delta_j)e^{i\mathbf K\cdot\boldsymbol\delta_j}
=\frac{3b}{2}(iG_x+G_y)=\frac{3ib}{2}(G_x-iG_y).
\label{sum}
\end{equation}
Expanding $H_{AB}=-t\sum_je^{i(\mathbf K+\mathbf k)\cdot\boldsymbol\delta_j}$ to first order in $\mathbf k$ gives $v(k_x-ik_y)$, so $H=v\,\mathbf k\cdot\boldsymbol\sigma$ with $v=3tb/2$.

Now move both sublattices vertically by a slowly varying $h(\mathbf r)$. The A--B bond extends by $-(\Delta/d)\boldsymbol\delta_j\cdot\nabla h$. With $t'=dt/dd$, Eq.~\eqref{sum} gives
\begin{equation}
\delta H=g(\sigma_x\partial_yh-\sigma_y\partial_xh),\qquad
g=\frac{3bt'\Delta}{2d}.
\end{equation}
This is a transverse gauge field. To find its on-shell element, put $\mathbf k$ and $\mathbf k'$ at angles $\mp\theta/2$ to the $x$ axis. Then $\mathbf q=\mathbf k'-\mathbf k$ points along $y$, with $q=2k\sin(\theta/2)$, and $\delta H=igqh_q\sigma_x$. The spinors are $(1,e^{\mp i\theta/2})/\sqrt2$, so
\[
\langle\mathbf k'|\sigma_x|\mathbf k\rangle=e^{-i\theta/2},
\qquad |M|=cq|h_q|,\quad c=|g|.
\]
Point symmetry allows this order-$q$ term. Rotational invariance has not yet been used.

\section{Contribution 2: the in-plane part of a tilt}

A rigid rotation through a small angle $\boldsymbol\alpha$ changes the Hamiltonian by $\delta H=-i[\boldsymbol\alpha\cdot\mathbf J,H]$, where $\mathbf J$ generates rotations. Between states of energies $E$ and $E'$ its element carries the factor $E-E'$, which is zero on shell. A uniform tilt therefore cannot scatter.

Vertical motion alone is not a rigid tilt. Rotation also shifts an atom at height $z$ sideways, so that
\[
\mathbf u=(-z\nabla h,\;h).
\]
With this displacement the bond extension $\delta\ell$ satisfies
\begin{align}
d\,\delta\ell&=\frac{\Delta}{2}\boldsymbol\delta\cdot(\nabla h_A+\nabla h_B)
-\Delta(h_B-h_A)\nonumber\\
&=\frac{\Delta}{12}(\boldsymbol\delta\cdot\nabla)^3h+\cdots .
\end{align}
The second line is the error of the trapezoidal rule for $h_B-h_A$. The order-$q$ contribution has cancelled, and the nearest-neighbour remainder is of order $q^3$.

Relaxation of the atoms does not restore it. Under inversion about a bond centre, curvature is odd, whereas homogeneous in-plane strain and the relative displacement of the sublattices are even. Curvature cannot drive them linearly, so such relaxation starts with third derivatives of $h$.

\section{Contribution 3: curvature}

Bending stretches one sublattice layer and compresses the other. Suppose that a site energy changes by $\gamma$ times the summed extensions of the six second-neighbour distances. Since $\sum_{\mathbf R}\hat R_i\hat R_j=3\delta_{ij}$, the change at height $z$ is
\[
\gamma\sum_{\mathbf R}\hat{\mathbf R}\cdot[-z(\mathbf R\cdot\nabla)\nabla h]
=-3\gamma az\nabla^2h.
\]
Setting $z=\pm\Delta/2$,
\begin{equation}
\delta H=-D\sigma_z\nabla^2h,\qquad D=\frac{3\gamma a\Delta}{2}.
\end{equation}
The matrix structure is more general than this site-energy model. Inversion combined with time reversal keeps the valley, reverses $\nabla^2h$ and $\sigma_z$, and preserves $1,\sigma_x,\sigma_y$. At leading order in $k$, curvature can therefore enter only with $\sigma_z$; threefold symmetry selects $\nabla^2h$.

For a plane wave, $-\nabla^2h$ becomes $q^2h_q$. The same spinors give
\[
\langle\mathbf k'|\sigma_z|\mathbf k\rangle=\tfrac12(1-e^{-i\theta}),
\qquad |M|=Dq^2|\sin(\theta/2)||h_q|.
\]
At fixed $k$ this is proportional to $q^3$. A practical diagnosis is thus the small-angle power of the on-shell ZA element: one for the unbalanced vertical coupling, three for the free sheet.

\section{The thermal weight and the two rates}

Take unstressed springs, of constant $K_1$ between nearest and $K_2$ between second neighbours. For $h=h(x)$ the layer strains are $\mp(\Delta/2)h''$. The three second-neighbour directions have $\sum\cos^4\phi=9/8$, and the nearest-neighbour springs do not contribute at this order. With cell area $A_c=\sqrt3a^2/2$, the energy per area of both layers is
\[
\frac{2}{A_c}\,\frac{K_2a^2}{2}\,\frac98\,\frac{\Delta^2}{4}(h'')^2
=\frac{\kappa}{2}(h'')^2,\qquad
\kappa=\frac{3\sqrt3K_2\Delta^2}{8}.
\]
Hence $\omega^2=\kappa q^4/\rho$, with $\rho$ the mass per area. For $\omega\ll T$, absorption and emission together contribute $(2n+1)/(2A\rho\omega)\simeq T/(A\rho\omega^2)$, where $n$ is the phonon occupation and $A$ the sheet area. Thus $\langle|h_q|^2\rangle=T/(A\kappa q^4)$.

Write $|M|=m(\theta)|h_q|$. In the golden rule, $\sum_{\mathbf k'}\to A\int k'dk'd\theta/(4\pi^2)$ and $\delta(E'-E)=\delta(k'-k)/v$, so
\begin{equation}
\frac1\tau=\frac{kT}{2\pi v}\int_0^{2\pi}d\theta\,
\frac{m^2(\theta)}{\kappa q^4}.
\label{rate}
\end{equation}
An electric field creates a distribution shift proportional to the cosine of the carrier direction. Elastic scattering through $\theta$ retains a fraction $\cos\theta$ of it, so the transport rate $1/\tau_{\rm tr}$ has the extra factor $1-\cos\theta=q^2/(2k^2)$.

For $m=cq$, exclude $q<q_c$, with $\sin(\theta_c/2)=q_c/(2k)$:
\begin{align}
\int\frac{d\theta}{q^2}&=\frac{2}{4k^2}
\int_{\theta_c}^{\pi}\frac{d\theta}{\sin^2(\theta/2)}
=\frac{\cot(\theta_c/2)}{k^2}\simeq\frac{2}{kq_c},\nonumber\\
\frac1\tau&\simeq\frac{Tc^2}{\pi v\kappa q_c},\qquad
\frac1{\tau_{\rm tr}}=\frac{kTc^2}{2\pi v\kappa}\,\frac{2\pi}{2k^2}
=\frac{Tc^2}{2v\kappa k}.
\label{linear}
\end{align}
The total rate diverges as $q_c\to0$, but the transport rate does not: the dangerous collisions barely turn the carrier.

For curvature coupling the powers of $q$ cancel in Eq.~\eqref{rate}. Using $\int_0^{2\pi}\sin^2(\theta/2)d\theta=\pi$ and $\int_0^{2\pi}2\sin^4(\theta/2)d\theta=3\pi/2$,
\begin{equation}
\frac1\tau=\frac{kTD^2}{2v\kappa},\qquad
\frac1{\tau_{\rm tr}}=\frac{3kTD^2}{4v\kappa}.
\end{equation}
Neither needs a cutoff.

For degenerate carriers with degeneracy $g_d$, the density is $n_c=g_dk^2/(4\pi)$, the density of states is $g_dk/(2\pi v)$, and the conductivity is $v^2\tau_{\rm tr}/2$ times the latter. Dividing by $n_c$ gives the mobility $\mu=v\tau_{\rm tr}/k$. The two couplings yield
\[
\mu_c=\frac{2v^2\kappa}{Tc^2},\qquad
\mu_D=\frac{4v^2\kappa}{3k^2TD^2}.
\]
The first is independent of density; the second varies as $1/n_c$. For order-$q$ coupling, $vk\tau_{\rm tr}\propto k^2$, so the Born description fails close to the Dirac point even though its angular integral is finite.

\section{Weighing the regulators}

\paragraph{Tension.} A tension $s$ replaces $\kappa q^4$ by $\kappa q^4+sq^2$. Put $B=4\kappa k^2$. From $\int_0^{2\pi}d\theta/(P-Q\cos\theta)=2\pi/\sqrt{P^2-Q^2}$, with $P=s+B/2$ and $Q=B/2$, the order-$q$ total rate is
\[
\frac1\tau=\frac{kTc^2}{v\sqrt{s(s+B)}}.
\]
In the transport integral, $q^2/(\kappa q^2+s)=\kappa^{-1}[1-s/(\kappa q^2+s)]$. Its rate is therefore multiplied by $1-\sqrt{s/(s+B)}$. Tension thus makes the total rate finite, while for $s\ll B$ it lowers the transport rate only by a fraction of about $\sqrt{s/B}$.

\paragraph{Pinning.} A restoring energy $Ph^2/2$ per area gives $\kappa q^4+P$. If $(P/\kappa)^{1/4}\ll k$, small angles dominate and $d\theta\simeq dq/k$. Scaling $q$ by $(P/\kappa)^{1/4}$ leaves $\int_0^\infty x^2dx/(1+x^4)=\pi/(2\sqrt2)$, and with both signs of $\theta$ the order-$q$ total rate is
\[
\frac1\tau\simeq\frac{Tc^2}{2\sqrt2\,v\kappa^{3/4}P^{1/4}}.
\]
A substrate can also break rotational invariance for the electrons and create new couplings. Pinning alone does not determine its net effect.

\paragraph{Anharmonic stiffening.} Height fluctuations stretch the sheet. After in-plane relaxation at wavevector $\mathbf k$ (here a phonon wavevector), the stress is uniaxial and transverse to $\mathbf k$. The energy density is $(Y/8)\mathcal K^2$, where $Y$ is the two-dimensional Young modulus and $\mathcal K$ the transverse component of $\partial_ih\,\partial_jh$. Averaging one $h$ from each $\mathcal K$ can be done in four ways, giving
\begin{equation}
\kappa_qq^4=\kappa q^4+\int\frac{d^2k}{4\pi^2}
Y_k(\mathbf q\times\hat{\mathbf k})^4G(|\mathbf q-\mathbf k|),
\quad G(p)=\frac{T}{\kappa_pp^4}.
\label{stiff}
\end{equation}
With unscreened $Y$ and harmonic $G$, set $q=1$. The angular integral is $3\pi/4$ for $k<1$ and $3\pi/(4k^4)$ for $k>1$, as a Fourier expansion of $\sin\phi/(1+k^2-2k\cos\phi)$ shows. Integrating over $k\,dk$ gives $3/(16\pi)$ in all. The correction equals $\kappa$ at
\[
q_*=\sqrt{3TY/(16\pi\kappa^2)}.
\]

At smaller $q$, stretching is screened. The two pairings in $\langle\mathcal K\mathcal K\rangle$ and the geometric series of repeated interactions give
\[
Y_k=\frac{Y}{1+YI_k/(2T)},\quad
I_k=\int\frac{d^2p}{4\pi^2}(\mathbf p\times\hat{\mathbf k})^4
G(p)G(|\mathbf k-\mathbf p|).
\]
Seek $\kappa_q\propto q^{-\eta}$. Then $I_k\propto k^{-(2-2\eta)}$, which converges at large $p$ and grows at small $k$ for $\eta<1$, so $Y_k\to2T/I_k$. Substitution in Eq.~\eqref{stiff} removes all amplitudes and leaves one equation for $\eta$. Numerical quadrature and root finding give $\eta=0.821$ within this self-consistent screening approximation.

For order-$q$ coupling the total rate now contains
\[
\int_{q_c}dq\,q^{-2+\eta}\sim\frac{q_c^{-(1-\eta)}}{1-\eta}.
\]
Since $\eta<1$, stiffening weakens the divergence but does not regulate it.

\section{A numerical weighing}

The following round parameters define a model, not a particular material: $a=7a_0$, $\Delta=1a_0$, $t=0.05$, $t'=-0.01$, $\gamma=0.01$, $K_1=0.05$, $K_2=0.02$, atomic mass $50000$, and $k=0.02$ in atomic units. At 300~K, $T=9.50\times10^{-4}$. With fourfold degeneracy the density is $4.55\times10^{12}\,\mathrm{cm^{-2}}$. The formulas give $v=0.3031$, $\kappa=0.01299$, $c=0.01456$ and $D=0.105$. The order-$q$ transport rate is
\[
\frac{(9.50\times10^{-4})(0.01456)^2}
{2(0.3031)(0.01299)(0.02)}=1.28\times10^{-3},
\]
while curvature gives
\[
\frac{3(0.02)(9.50\times10^{-4})(0.105)^2}
{4(0.3031)(0.01299)}=3.99\times10^{-5}.
\]
Their ratio is 32. The mobilities are about $500$ and $1.6\times10^4\,\mathrm{cm^2/(V\,s)}$, respectively. The low value comes from the size of the order-$q$ coupling, with no infrared cutoff in the transport rate.

Summing golden-rule transitions directly over the spring and hopping lattice, for one incident direction, gives a curvature transport rate of $3.44\times10^{-5}$, 14\% below the continuum value. At $k=0.002$ the deficit is 1.3\%. Between these two wavevectors the deficit grows nearly in proportion to $k$, as expected for relative corrections of order $kb$.

For stiffening, $Y$ follows from the two second-neighbour layers. The three independent nearest-bond directions let relative sublattice motion relax all nearest-neighbour extensions. Using $\sum\hat R_i\hat R_j\hat R_k\hat R_l=\frac38(\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk})$ over three directions, both Lam\'e constants are $\sqrt3K_2/2$, so $Y=4K_2/\sqrt3=0.0462$. Then $q_*=0.125$, above the largest transfer $2k=0.04$: harmonic rigidity is not quantitatively adequate here. I interpolate with $\kappa_q=\kappa[1+(q_*/q)^\eta]$ and integrate numerically. The order-$q$ total rates, in hartree, are:

\begin{center}
\begin{tabular}{ccc}
$q_c\,(a_0^{-1})$ & harmonic & stiffened\\
$10^{-3}$ & $0.0163$ & $0.00085$\\
$10^{-4}$ & $0.163$ & $0.00173$\\
$10^{-5}$ & $1.63$ & $0.00306$
\end{tabular}
\end{center}

The harmonic entries exceed the Fermi energy, $0.00606$, so they signal failure of the Born total rate rather than usable linewidths. The stiffened rate still rises. Its successive increments grow by 1.52, close to the asymptotic factor $10^{1-\eta}=1.51$.

Stiffening raises the two mobilities to about $2.5\times10^3$ and $6.1\times10^4\,\mathrm{cm^2/(V\,s)}$. By contrast, a tension of $10^{-6}$ atomic units, or $1.6\times10^{-3}\,\mathrm{N/m}$, makes the harmonic order-$q$ total rate finite at $2.85\times10^{-3}$ while reducing its transport rate by 21\%. Pinning with $P=10^{-12}$ makes the order-$q$ total rate $6.09\times10^{-3}$. This is finite but about equal to the Fermi energy, so it is not a usable linewidth either.

These are partial mobilities. In-plane and optical phonons, intervalley processes and two-phonon flexural scattering are absent, and any of them may set the mobility of a real sheet. For the one-phonon ZA part, the decision is now definite: establish the small-angle power before choosing a cutoff. In a free sheet with the stated symmetries, a surviving linear power signals violated rotational invariance, either in the electronic coupling or in the force constants that fix the phonon polarization. Where surroundings break that invariance, it may be genuine, and its strength must be calculated.
